Plasma resonance in the impedance of an undepleted GaAs layer

**The problem**

A metal contact on n-type GaAs depletes a thin region beneath it. The rest of the layer remains neutral and acts as a resistor at low frequency. At terahertz frequencies the electrons' inertia must be included as well.

Take a neutral layer of thickness d = 500 nm and area A = 10 µm², with electron density n = 10¹⁷ cm⁻³, effective-mass ratio m = 0.067 and relative permittivity ε_r = 12.9. The temperature is 300 K and the mobility is 4500 cm²/Vs, a rough typical value.

(a) Derive the small-signal impedance Z(ω), including inertia and displacement current.
(b) Find the frequency of its resonance without loss, and evaluate it.
(c) With loss, find where Re Z peaks, where Im Z vanishes, and how the electrons ring when no external current flows.
(d) Judge which neglected effects matter for a real layer.

Assume one isotropic parabolic band, one relaxation time τ, ohmic ends, and a uniform field normal to the faces. The algebra uses atomic units: e = ħ = m_e = 1 and 4πε₀ = 1. Phasors carry the factor exp(+iωt), so an inductor has impedance +iωL.

**Hints**

1. An electron's drift velocity is what it has gained since its last collision. The time s since that collision has probability density exp(−s/τ)/τ.
2. The current that is continuous through the layer is the conduction current plus the displacement current.
3. Read the two currents as two parallel circuit branches.
4. For the damped case, measure frequency in units of the lossless resonance and make the denominator of Z real.

**Solution**

*(a) The impedance.* The electron charge is −1, so a field E exp(iωt) gives the acceleration −(E/m) exp(iωt). If collisions leave no average velocity, the velocity gained during the time s before t is

−(E/m) ∫ from t−s to t of exp(iωt′) dt′ = −(E/m) exp(iωt) [1 − exp(−iωs)]/(iω).

Averaging over s requires two integrals. The density exp(−s/τ)/τ integrates to 1, and its product with exp(−iωs) integrates to 1/(1+iωτ). Their difference is iωτ/(1+iωτ), so the velocity phasor is

v = −(Eτ/m)/(1+iωτ).

The conduction current is j = −nv, hence

j = σ₀E/(1+iωτ), σ₀ = nτ/m.

In these units the displacement current is (ε_r/4π) ∂E/∂t, with phasor iωε_rE/(4π). The total current density is therefore

J = [σ₀/(1+iωτ) + iωε_r/(4π)] E.

With V = Ed and I = JA,

Z = V/I = (d/A) / [σ₀/(1+iωτ) + iωε_r/(4π)].

The conduction branch alone has impedance d(1+iωτ)/(Aσ₀) = R + iωL, where

R = dm/(nτA), L = Rτ = dm/(nA).

L is a kinetic inductance: it comes from the electrons' inertia, not from a magnetic field. The displacement branch is the capacitance C = ε_rA/(4πd). The layer is thus R and L in series, with C across both.

*(b) The lossless resonance.* Combining the branches gives

Z = (R + iωL)/(1 − ω²LC + iωRC).

For R → 0 at fixed L, the denominator vanishes at ω² = 1/(LC). Inserting L and C,

ω_p² = [nA/(dm)] [4πd/(ε_rA)] = 4πn/(mε_r).

The thickness and area cancel, so this is a property of the material: its screened plasma frequency.

For the numbers, restore e² = 1.44 eV nm and ħ²/m_e = 0.0762 eV nm². The density is 10⁻⁴ nm⁻³, so

(ħω_p)² = 4π × 10⁻⁴ × 1.44 × 0.0762 / (0.067 × 12.9) eV² = 1.595 × 10⁻⁴ eV².

Hence ħω_p = 0.01263 eV, and division by Planck's constant gives f_p = 3.05 THz.

*(c) The damped resonance.* Let x = ω/ω_p and Q = ω_pτ. Then ωL/R = ωτ = Qx. Also RC = LC/τ = 1/(ω_p²τ), so ωRC = x/Q. Therefore

Z/R = (1 + iQx)/(1 − x² + ix/Q).

Multiply above and below by 1 − x² − ix/Q. The denominator becomes

D = (1 − x²)² + x²/Q²,

and the numerator becomes

(1 − x²) + x² + i[Qx(1 − x²) − x/Q].

The real part of the numerator is 1, which leaves

Re Z = R/D, Im Z = R[Qx(1 − x²) − x/Q]/D.

Re Z is largest where D is smallest. Differentiating D with respect to x² gives −2(1 − x²) + 1/Q² = 0, so

x² = 1 − 1/(2Q²), which requires Q > 1/√2.

There D = 1/(4Q⁴) + 1/Q² − 1/(2Q⁴) = 1/Q² − 1/(4Q⁴), and the peak height is

Re Z = RQ²/[1 − 1/(4Q²)].

The reactance vanishes at nonzero frequency when Q(1 − x²) = 1/Q, or

x² = 1 − 1/Q², which requires Q > 1.

The free motion shows what is resonating. Shift all electrons by u, with no external current. Bare positive charge nu per area is left at one face and an equal negative charge appears at the other. The field between them is 4πnu/ε_r, and it pulls the electrons back:

u″ + u′/τ + ω_p²u = 0.

Trying u ∝ exp(λt) gives λ² + λ/τ + ω_p² = 0, so

λ = −1/(2τ) ± i√[ω_p² − 1/(4τ²)].

For Q > 1/2 the charge oscillates, and its amplitude decays at the rate 1/(2τ). Putting λ = iω turns this quadratic into the condition that the denominator of Z vanish: the ringing is the pole of the impedance.

For the example, mobility μ gives τ = μm/e = 0.171 ps, with m here the full effective mass. Then Q = 2π × 3.054 × 0.1714 = 3.29. In engineering units R = d/(enμA) = 6.94 ohm, L = Rτ = 1.19 pH and C = 2.28 fF. With 1/Q² = 0.0924, the frequencies are:

- ringing: 3.054 × √(1 − 0.0231) = 3.02 THz;
- peak of Re Z: 3.054 × √(1 − 0.0462) = 2.98 THz;
- zero of Im Z: 3.054 × √(1 − 0.0924) = 2.91 THz.

The peak resistance is 6.935 × 10.82/(1 − 0.0231) = 76.8 ohm, eleven times the static value. At f_p itself Z = R(Q² − iQ) = 75.0 − 22.8i ohm. The layer is already capacitive there, because its reactance changed sign at 2.91 THz.

Well below resonance, Im Z ≈ ω(L − R²C). Since L/(R²C) = Q², the layer is inductive at low frequency when Q > 1. Far above resonance Z → 1/(iωC), because the electrons no longer follow the field.

*(d) The real layer.* The density and thickness are in the range of GaAs Schottky varactor layers. The following shifts are relative to 3.05 THz and use rough material values.

The band is not quite parabolic. An electron's acceleration is set by the band curvature ∂²ℰ/∂k_x², where ℰ is its energy, so the mass in ω_p² is the inverse of the average curvature. In a parabolic band that curvature is 1/m for every electron, and degeneracy alone leaves ω_p unchanged. In the two-band estimate ℰ(1 + αℰ) = k²/(2m), with α = (1 − m)²/E_g and gap E_g = 1.42 eV, faster electrons are heavier. A numerical Fermi-Dirac average at 300 K gives mass 0.0725 and shifts the frequency by −3.9%.

The lattice also responds. Replace ε_r by 10.9 + 2.0/[1 − (f/8 THz)²], where 8 THz is the transverse phonon frequency. The resonance condition becomes ε_r(f) = 12.9(f_p/f)². Its lower root, found numerically, lies 1.3% below f_p.

Thermal pressure matters if the field varies through the layer. For a wave of wavenumber k, the collisionless condition is 1 = ω_p²⟨1/(ω − kv_x)²⟩. Expanding for small kv_x/ω gives ω² ≈ ω_p² + 3k²⟨v_x²⟩. A half-wave across 500 nm, k = π/d, would lie 1.1% higher. This is a scale for nonuniformity, not a correction to the uniform mode.

The band and lattice shifts act together: solved jointly with band-edge mass 0.067, they lower the resonance by about 5%, to 2.90 THz. That mass, however, is the low-temperature value. At 300 K the band-edge mass of GaAs is nearer 0.063; the average mass is then 0.068 and the joint root is 2.99 THz, only about 2% below f_p. So 3.05 THz is the model's value; for a particular wafer, whose density is also uncertain, it means only about 3 THz. Other conditions are met more comfortably:

- A 10 mV signal makes a field of 2 × 10⁻⁴ MV/cm. At f_p the drift amplitude is about 1% of the thermal rms speed along the field, so linear response is reasonable.
- For 10¹⁵ empty traps per cm³ with capture cross section 10⁻¹⁴ cm², an electron is captured after a mean time 1/(trap density × cross section × mean speed) = 2.4 ns. The time for an empty trap to fill contains the electron density instead, which is a hundred times larger, and is 24 ps. Both times far exceed the 0.33 ps period at f_p, so the trap occupation cannot follow the signal; traps can still alter the steady electron density.
- The electromagnetic penetration depth, from the complex permittivity of the layer, is 5.9 µm at 1 THz and 13.5 µm at f_p. A circular contact of this area has radius 1.8 µm, so skin effect changes Z by only about 1%. A uniform field also needs a layer etched to the contact area. If the layer extends beyond the contact, the current spreads at the edge and |Z| falls by about 20%; conduction and displacement currents inside the layer share that geometric factor, so the resonance frequencies are not moved by it.

Collisions with the two faces are left out. Their rate per electron is the mean speed divided by 2d, about 7% of 1/τ. The current, however, weights each electron by v_x², and fast electrons reach a face sooner, so to first order the rate to be added to 1/τ is twice as large: the mean speed divided by d, about 14% of 1/τ. If each face randomises the velocity, a kinetic solution that lets the field adjust near the faces lowers the peak of Re Z by about 11% and raises the low-frequency resistance by about a quarter. Scattering that depends on frequency is also left out. It would change the height and width of the resonance and could move it, by amounts not estimated here. A complete diode also has the depletion layer in series, treated in the second variation.

**Variation 1: remove the inertia**

*How does Re Z change if L = 0 while R and C are held fixed?*

The impedance becomes R/(1 + iωRC), so

Re Z = R/[1 + (ωRC)²],

which falls steadily and has no resonance. The two models compare as follows:

- 1 THz: 8.59 ohm with inertia, 6.87 ohm without;
- 2 THz: 18.96 and 6.67 ohm;
- 3.05 THz: 75.0 and 6.35 ohm;
- 5 THz: 2.26 and 5.56 ohm.

At 1 THz, a third of the plasma frequency, the resistance is already 25% higher with inertia.

The area under Re Z is nevertheless the same. The poles of Z lie in the upper half of the complex ω plane, since free motion decays. Close the integral of Z along the real axis with a large arc in the lower half. There Z → 1/(iωC), and the arc contributes −π/C. No pole is enclosed, so the real-axis integral is +π/C. Im Z is odd and cancels, while Re Z is even, giving

∫₀^∞ Re Z dω = π/(2C).

This contains neither L nor R. At fixed C, inertia redistributes the resistance over frequency without changing its area.

**Variation 2: add the depletion layer**

*A depletion layer of width w lies in series with the 500 nm neutral layer. Where does the reactance of the stack first vanish?*

In the depleted region the field rises linearly to 4πnw/ε_r. The potential drop is half that field times w:

V_b = 2πnw²/ε_r.

A rough built-in potential of 0.8 V, with no applied bias, gives w = 107 nm. The region acts as a capacitance C_d = ε_rA/(4πw) = Cd/w. Without loss the total reactance vanishes when

ωL/(1 − ω²LC) = 1/(ωC_d).

Cross-multiplying gives ω²LC_d = 1 − ω²LC, so ω² = 1/[L(C + C_d)]. Since C_d/C = d/w,

ω_s = ω_p √[w/(w + d)].

The result is 3.054 × √(106.8/606.8) = 1.28 THz. With the example's scattering, numerical root finding puts this zero at 1.36 THz. Loss lowers the neutral layer's inductive reactance at a given frequency below resonance, so cancellation waits until the capacitive reactance has fallen further.

This series resonance depends on bias through w and is not the plasma frequency. An ideal depletion capacitance adds no resistance, so the peak of Re Z stays at 2.98 THz as long as n and τ are held fixed. If the bias changes the neutral thickness d, the peak height changes in proportion, but its frequency does not.

Numerical values quoted here were computed with a short program.
